# Mean ALD growth when precursor and co-reactant pulses misfire at random

## Question

I'm stuck on an exercise about atomic layer deposition (ALD). One cycle is a precursor pulse followed by a co-reactant pulse. Each pulse independently misfires with probability 0.1, but otherwise reacts completely. I'm asked to show that the long-run mean growth is 9/11 of the ideal value.

My reasoning was that a cycle adds material if both of its pulses work, so the growth should be $0.9\times0.9=0.81$ of the ideal. But $9/11=0.818\ldots$, which is close but not the same. What have I missed? Does the result describe one long deposition, or just an average over many? And would it mean anything for a real film, say TiO2 from TiCl4 and water?

## Answer

Your 0.81 treats each cycle as a fresh start. The surface, however, remembers what the previous pulses did, so you have to follow its state.

### The model

Call the surface *ready* if it can react with the precursor (for an oxide grown with water, it carries hydroxyl groups). Call it *capped* if it is covered with precursor ligands.

- A working precursor pulse, A, turns a ready surface into a capped one and adds a thickness $g_0$, which I call one layer. It does nothing to a capped surface.
- A working co-reactant pulse, B, turns a capped surface into a ready one. It does nothing to a ready surface.
- A misfired pulse does nothing anywhere.

I assume that a misfire affects the whole surface, that purges are complete, that $g_0$ does not depend on the history, and that the film starts ready. Growth is counted at A. Effective A and B pulses must alternate, so counting at B would change the total by at most one layer, which has no effect on a long-run mean.

Let A work with probability $a$ and B with probability $b$. Keeping them separate shows where each factor comes from.

### The surface from cycle to cycle

Let $r_k$ be the probability that the surface is ready just before cycle $k$. After pulse A it is still ready only if it was ready and A misfired, which has probability $(1-a)r_k$. Otherwise it is capped, with probability $1-(1-a)r_k$.

Pulse B leaves a ready surface ready and converts a capped one with probability $b$. Therefore

$$
\begin{aligned}
r_{k+1}&=(1-a)r_k+b\,[1-(1-a)r_k]\\
&=b+(1-a)(1-b)\,r_k .
\end{aligned}
$$

A steady value $r$ must reproduce itself, so $r\,[1-(1-a)(1-b)]=b$. Since $(1-a)(1-b)=1-a-b+ab$, the bracket equals $a+b-ab$, and

$$
r=\frac{b}{a+b-ab}.
$$

Subtracting the steady equation from the recursion gives $r_{k+1}-r=\lambda\,(r_k-r)$ with $\lambda=(1-a)(1-b)$. Here $\lambda=0.01$, so the memory of the starting surface fades by a factor of 100 per cycle.

A layer is added when the surface is ready and A works. These two events are independent, because the surface before the cycle depends on earlier pulses alone. The growth relative to the ideal is therefore

$$
G=a\,r=\frac{ab}{a+b-ab}.
$$

For $a=b=0.9$,

$$
r=\frac{0.9}{0.99}=\frac{10}{11},\qquad
G=\frac{0.81}{0.99}=\frac{9}{11}.
$$

The approach is quick: the relative growth is 0.9 in the first cycle, 0.819 in the second and 0.81819 in the third.

### Where 0.81 goes wrong

Your product would be right if the surface were ready with probability 0.9, the chance that the previous B worked. But there is another way to be ready. If the previous A misfired on a ready surface, the surface was still ready when B came, and a misfire of B then cost nothing. This adds

$$
0.1\times0.1\times\frac{10}{11}=\frac{1}{110}
$$

to the probability of being ready, and indeed $\frac{9}{10}+\frac{1}{110}=\frac{10}{11}$.

With equal misfire probabilities $p=1-a=1-b$, the result becomes $G=(1-p)/(1+p)$. Its excess over your estimate is

$$
\frac{1-p}{1+p}-(1-p)^2=\frac{(1-p)\,[1-(1-p^2)]}{1+p}=\frac{p^2(1-p)}{1+p}.
$$

For rare misfires both expressions give a loss of about $2p$, and they differ at order $p^2$. In the opposite limit, where the success probability $q=1-p$ is small, $G=q/(2-q)\approx q/2$, while your estimate gives $q^2$. The process then waits about $1/q$ cycles for a working A and about $1/q$ for a working B. It does not need both in the same cycle.

### One long deposition

Waiting times answer your second question. Suppose a layer has just been added. Pulse B now needs $N_B$ attempts to succeed, the first of them in the same cycle. Pulse A then needs $N_A$ attempts, the first of them in the cycle after B's success. The number of cycles from one layer to the next is therefore

$$
N=N_B+N_A-1 .
$$

The $-1$ appears because B's first attempt shares a cycle with the layer just added.

Let $m$ be the mean number of attempts until a success. One attempt is always made, and with probability $p$ the wait starts again, so $m=1+pm$ and $m=1/q$. Hence

$$
\mu=\langle N\rangle=\frac{2}{q}-1=\frac{20}{9}-1=\frac{11}{9}.
$$

Successive gaps use different pulses, so they are independent. By the law of large numbers, the average gap in a single unending run tends to $11/9$ cycles with probability one. The number of layers per cycle tends to the inverse, $9/11$. The result thus holds for one long deposition as well as for the average over many. A simulated run of 400,000 cycles gave 0.8184, with an expected standard error of 0.0006. That agrees with $9/11$ and lies about 14 standard errors from 0.81.

A finite run scatters. To find by how much, let $s$ be the mean square number of attempts for one pulse type. The same restart argument gives $s=1+2pm+ps$, so

$$
s=\frac{1+2p/q}{q}=\frac{q+2p}{q^2}=\frac{1+p}{q^2},
$$

and the variance is $s-m^2=p/q^2$. The gap contains two independent waits, so its variance is $\sigma^2=2p/q^2=0.247$.

In $n$ cycles there are about $n/\mu$ gaps, whose total length has variance $\sigma^2n/\mu$. A timing error of $\mu$ cycles changes the count by one layer, so for large $n$ the variance of the count is

$$
\frac{\sigma^2 n}{\mu^3}=\frac{2pq}{(2-q)^3}\,n=0.135\,n .
$$

### A TiO2 film

Take $g_0=0.05$ nm, a rough typical value for TiO2 from TiCl4 and water, and 500 cycles. The ideal thickness is $500\times0.05=25$ nm.

The mean number of layers is slightly above $500\times9/11=409.09$, because the film starts ready. Summing the extra growth $a(1-r)\lambda^{k-1}$ over all cycles gives $a(1-r)/(1-\lambda)=0.9\times(1/11)/0.99=0.083$ layers. The mean thickness is thus

$$
409.17\times0.05\ \text{nm}=20.46\ \text{nm}.
$$

The standard deviation between runs is about $\sqrt{0.135\times500}=8.2$ layers, or 0.41 nm. Your estimate would give 20.25 nm. The difference of 0.21 nm is half a standard deviation, so one such film could not tell the two answers apart.

To reach 25 nm you need 500 layers. The first takes $1/0.9$ cycles on average, and each of the other 499 takes $11/9$:

$$
\frac{10}{9}+499\times\frac{11}{9}=611\ \text{cycles}.
$$

### What a real reactor changes

The misfire rate of 10% is the exercise's value, not a measured one. The remaining settings below are rough or round choices: 423 K, 0.1 Torr of TiCl4, 0.1 s pulses, and a reaction probability of $10^{-3}$ per impact on an unreacted surface. The last is the least certain. Percentages of growth are relative to $9/11$, with the other settings held fixed.

**Correlated faults** can have the largest effect of those estimated at these settings, but the size and sign depend on how the faults are correlated. If both pulses of a cycle always fail together, say through a shared gas supply, a failed cycle leaves the surface ready and $G=0.9$, which is 10% higher. If instead each valve has its own faults, which start and end with fixed probabilities per cycle and last 10 cycles on average, while still failing 10% of the time, $G$ falls to 0.8105, or 0.9% lower. For very long faults it approaches your 0.81, because growth then needs both valves to be in a working spell.

**Partial reaction** can be included without a new formula. Let the pulses convert independent random fractions $F_A$ and $F_B$ of the sites available to them, and let $x$ be the ready fraction before a cycle. Then

$$
x'=(1-F_A)x+F_B\,[1-(1-F_A)x].
$$

Since $x$ is independent of the new fractions, averaging reproduces the recursion above, with $a=\langle F_A\rangle$ and $b=\langle F_B\rangle$.

To estimate these fractions, let unreacted sites fill at a rate proportional to their number, and assume a square pulse: the pressure at the surface equals $P$ during the pulse, is zero after it, and is not lowered by the molecules the surface takes up. A full pulse then leaves a fraction $e^{-K}$ unreacted, with $K=s_0\Phi t/N_s$. Here $s_0$ is the reaction probability, $t$ the pulse time, $N_s=1.43$ nm$^{-2}$ the number of Ti atoms added per ideal cycle (for a film density of 3.8 g/cm$^3$), and $\Phi=P/\sqrt{2\pi Mk_BT}$ the flux of molecules of mass $M$ at pressure $P$. With $\Phi=1.24\times10^5$ nm$^{-2}$ s$^{-1}$,

$$
K=\frac{10^{-3}\times1.24\times10^5\times0.1}{1.43}\approx8.7 .
$$

Incomplete saturation then lowers growth by just 0.03%, if water is assumed to behave in the same way. This depends strongly on $s_0$: with $10^{-4}$ instead of $10^{-3}$, $K$ is only 0.87 and growth falls by 57%. Both figures hold for the square pulse only. In the cell described below (5 mm of gas, residence time 0.5 s), gas held at $P$ during the pulse lingers afterwards. The exposure is then about $P\times0.6$ s, so for $s_0=10^{-4}$, $K\approx5$ and the loss is about 1%. If instead the pulse feeds only enough for a steady pressure $P$, it brings $11.4\times0.1/0.5\approx2.3$ molecules per nm$^2$, just 1.6 times $N_s$. The surface then depletes the gas, and a mass balance gives a loss of about 5% even for $s_0=10^{-3}$.

For the square pulse with $s_0=10^{-3}$, a leaking misfire matters more. Suppose that misfires of both pulses leak, and that water again behaves like TiCl4. If a misfire passes 1% of the dose, it converts $1-e^{-0.087}\approx8.3\%$ of the sites, because $K$ for a full pulse is far above 1. The mean fraction becomes $0.9+0.1\times0.083=0.908$, and $G=0.908/(2-0.908)\approx0.832$, an increase of 1.7%. With $s_0=10^{-2}$ the same formula gives 12%, but that needs 0.83 molecules per nm$^2$ from the leak. In the cell described below, even a pulse that fills the gas to $P$ and holds it there brings about 15 molecules per nm$^2$. A 1% leak can then convert no more than about 10% of the sites, and the increase is at most about 2% whatever $s_0$ is. A smaller supply per pulse makes it smaller still.

A nucleation delay of 10 cycles would remove $10/500=2\%$ of the thickness. Precursor left in the gas matters little here. A gas layer 5 mm high above the film holds $P/(k_BT)\times5\ \text{mm}\approx11.4$ molecules per nm$^2$. If the gas is well mixed with a residence time of 0.5 s, a 5 s purge leaves a fraction $e^{-10}\approx4.5\times10^{-5}$ of it. Taking the layer as filled to $P$, the remainder is at most $11.4\times4.5\times10^{-5}/1.43\approx0.04\%$ of an ideal layer. I have not estimated loss of hydroxyl groups during long waits, re-adsorbed HCl or thermal decomposition. Each could break an assumption of the model, for example by making $g_0$ depend on the history or by adding material to a capped surface. The simple ratio would then no longer be guaranteed.

The numerical output below lists the values for the main settings.

## Numbers as computed

```
Pulse success probability: 0.9
Ready probability before A, long run: 10/11
Relative growth, long run: 9/11 = 0.81818
Both pulses work in one cycle: 0.8100
Relative growth in cycle 1: 0.900000
Relative growth in cycle 2: 0.819000
Relative growth in cycle 3: 0.818190
Mean gap between depositions: 1.22222 cycles
Variance of the gap: 0.24691 cycles^2
Random run, length: 400000 cycles
Random run, relative growth: 0.81840
Random run, expected standard error: 0.00058
Share of A misfires that are harmless, run: 0.0913
Share of A misfires that are harmless, theory: 0.0909
Start-up offset: 0.08264 layers
Variance growth: 0.13524 layers^2 per cycle
Ideal growth per cycle: 0.050 nm
Mean growth per cycle, long run: 0.04091 nm
Number of cycles: 500
Ideal thickness: 25.00 nm
Mean number of layers: 409.174
Mean thickness: 20.459 nm
Standard deviation of thickness: 0.411 nm
Mean cycles to reach ideal thickness: 611.00
Temperature: 423 K
TiCl4 partial pressure: 0.10 Torr
Pulse time: 0.10 s
Reaction probability per impact: 1.0e-03
Film density: 3.8 g/cm3
Ti atoms added per ideal cycle: 1.433 per nm2
TiCl4 flux: 1.240e+05 per nm2 per s
Dose exponent of a full pulse: 8.656
Sites left unreacted by a full pulse: 1.74e-04
Growth change, incomplete saturation: -0.032 %
Dose share leaked by a misfire: 1.0 %
Sites converted by that leak: 8.29 %
Relative growth with leaking misfires: 0.8320
Growth change, leaking misfires: 1.69 %
Relative growth, both pulses fail together: 0.9000
Growth change, both fail together: 10.00 %
Mean fault length in burst case: 10 cycles
Relative growth, burst case: 0.81053
Growth change, burst case: -0.94 %
Nucleation delay: 10 cycles
Thickness change, delay: -2.0 %
Purge time: 5.0 s
Gas residence time: 0.5 s
Gas height above surface: 5.0 mm
Gas fraction left after purge: 4.54e-05
Leftover precursor / ideal layer: 0.036 %
```
